# Helium Dispersion Coefficient from the Time-Dependent Hartree-Fock Polarizability: verification in Python

```python
"""
Result under test: the TDHF polarizability of a closed-shell atom,
    alpha(w) = 4 z^T [M - w^2 N^-1]^-1 z,   M = A + B,  N = A - B,
its Cauchy moments S(-2k-2) = 4 z^T (M^-1 N^-1)^k M^-1 z, and
    C6 = (3/pi) * integral_0^inf alpha(iu)^2 du   for two like atoms.
A, B: TDHF response matrices; z: virtual-occupied elements of the coordinate z;
w: frequency; u: imaginary frequency; f: oscillator strengths.
The atom is helium. Full CI response gives the correlated comparison.
Hartree atomic units throughout, except where a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import eigh
from pyscf import ao2mo, fci, gto, scf


def helium(*shells):
    """Each shell set: (angular momentum, smallest exponent, ratio, count)."""
    basis = [[l, [a * r**k, 1.0]] for l, a, r, n in shells for k in range(n)]
    return gto.M(atom="He 0 0 0", basis={"He": basis}, verbose=0)


def integrals(mol):
    packed = mol.intor("int2e", aosym="s8")
    return packed, ao2mo.restore(1, packed, mol.nao)


def hartree_fock(mol, packed, field=0.0):
    h = scf.hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    h = h + field * mol.intor("int1e_r")[2]
    mf = scf.RHF(mol)
    mf._eri = packed
    mf.get_hcore = lambda *args: h
    mf.init_guess = "1e"
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 80
    mf.kernel()
    return mf


def response_matrices(mol, eri, mf):
    c, V = mf.mo_coeff[:, 0], mf.mo_coeff[:, 1:]
    direct = V.T @ np.tensordot(np.outer(c, c), eri, 2) @ V      # (ab|11)
    exch = V.T @ np.einsum("piq,i->pq", eri @ c, c) @ V          # (a1|b1)
    gap = np.diag(mf.mo_energy[1:] - mf.mo_energy[0])
    z = V.T @ mol.intor("int1e_r")[2] @ c
    return gap + 2 * exch - direct, exch, gap, z


def alpha_reduced(M, N, z, w):
    return 4 * z @ np.linalg.solve(M - w**2 * np.linalg.inv(N), z)


def alpha_xy(A, B, z, w):
    """Solve the two coupled amplitude equations without reduction."""
    one = np.eye(len(z))
    big = np.block([[A - w * one, B], [B, A + w * one]])
    xy = np.linalg.solve(big, -np.concatenate([z, z]))
    return -2 * z @ (xy[:len(z)] + xy[len(z):])


def poles(M, N, z):
    n, U = eigh(N)
    root = (U * np.sqrt(n)) @ U.T
    w2, Z = eigh(root @ M @ root)
    return np.sqrt(w2), 4 * (z @ root @ Z)**2


def casimir_polder(alpha_iu, nodes=60):
    t, weight = np.polynomial.legendre.leggauss(nodes)
    u = (1 + t) / (1 - t)
    values = np.array([alpha_iu(x) for x in u])
    return 3 / np.pi * np.sum(weight * 2 / (1 - t)**2 * values**2)


def c6_matrix(M, N, z):
    return casimir_polder(lambda u: alpha_reduced(M, N, z, 1j * u).real)


def c6_double_sum(w, f):
    a, b = w[:, None], w[None, :]
    return 1.5 * np.sum(np.outer(f, f) / (a * b * (a + b)))


def full_ci(mol, eri, lmax):
    """Singlet two-electron CI: ground energy, excitation energies, strengths."""
    S = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    Z = mol.intor("int1e_r")[2]
    ls = np.array([mol.bas_angular(i) for i in range(mol.nbas)])
    ang = np.repeat(ls, 2 * ls + 1)
    x, y, zz = 0.05, 0.07, 0.12
    points = np.array([[x, y, zz], [-x, y, zz], [x, -y, zz], [x, y, -zz]])
    ao = mol.eval_gto("GTOval_sph", points)
    assert np.all(ao != 0)
    parity = (ao[1:] * ao[0] < 0).astype(int).T @ np.array([1, 2, 4])
    p, q = np.triu_indices(mol.nao)
    keep = (ang[p] <= lmax) & (ang[q] <= lmax)
    p, q = p[keep], q[keep]
    sym = parity[p] ^ parity[q]
    even = (p[sym == 0], q[sym == 0])
    odd = (p[sym == 4], q[sym == 4])

    def pair_matrix(bra, ket, one, repulsion=False):
        a, b = bra[0][:, None], bra[1][:, None]
        total = 0.0
        for r, s in (ket, ket[::-1]):
            total = total + one[a, r] * S[b, s] + S[a, r] * one[b, s]
            if repulsion:
                total = total + eri[a, r, b, s]
        return total / 2

    e0, c0 = eigh(pair_matrix(even, even, h, True),
                  pair_matrix(even, even, S / 2), subset_by_index=[0, 0])
    en, cn = eigh(pair_matrix(odd, odd, h, True), pair_matrix(odd, odd, S / 2))
    t = cn.T @ pair_matrix(odd, even, Z) @ c0[:, 0]
    w = en - e0[0]
    return e0[0], w, 2 * w * t**2


def kicked_dipole(mol, eri, mf, kick, dt, steps):
    """Propagate the nonlinear TDHF equation after a field kick*delta(t)."""
    C = mf.mo_coeff
    h = C.T @ mf.get_hcore() @ C
    Z = C.T @ mol.intor("int1e_r")[2] @ C
    g = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C, optimize=True)
    n = len(h)
    G = (2 * np.einsum("pqrs->pqsr", g) - np.einsum("psrq->pqsr", g))
    G = G.reshape(n * n, n * n).astype(complex)

    def advance(F, phi, step):
        e, U = np.linalg.eigh(F)
        return U @ (np.exp(-1j * e * step) * (U.conj().T @ phi))

    def fock(phi):
        return h + (G @ np.outer(phi, phi.conj()).ravel()).reshape(n, n)

    phi = advance(Z, np.eye(n)[0].astype(complex), kick)
    dipole = [-2 * (phi.conj() @ Z @ phi).real]
    for _ in range(steps):
        middle = advance(fock(phi), phi, dt / 2)
        phi = advance(fock(middle), phi, dt)
        dipole.append(-2 * (phi.conj() @ Z @ phi).real)
    return dt * np.arange(steps + 1), np.array(dipole)


# ---- helium in the main basis: Hartree-Fock and TDHF -----------------------
mol = helium((0, 0.08, 2.5, 10), (1, 0.03, 2.4, 9),
             (2, 0.18, 2.7, 4), (3, 0.40, 2.7, 3))
packed, eri = integrals(mol)
mf = hartree_fock(mol, packed)
A, B, gap, z = response_matrices(mol, eri, mf)
M, N = A + B, A - B
min_M, min_N = eigh(M)[0][0], eigh(N)[0][0]
assert min_M > 0 and min_N > 0
w_hf, f_hf = poles(M, N, z)
first_pole = w_hf[f_hf > 1e-6][0]
alpha0 = alpha_reduced(M, N, z, 0.0)

# static value against Hartree-Fock in a finite field
field = 0.001
Zao = mol.intor("int1e_r")[2]
induced = []
for sign in (1, -1):
    c = hartree_fock(mol, packed, sign * field).mo_coeff[:, 0]
    induced.append(-2 * c @ Zao @ c)
alpha_ff = (induced[0] - induced[1]) / (2 * field)
assert abs(alpha_ff - alpha0) < 1e-4

# moments: matrix formula against a contour integral of the X,Y solution
moments, vector = [], np.linalg.solve(M, z)
for k in range(4):
    moments.append(4 * z @ vector)
    vector = np.linalg.solve(M, np.linalg.solve(N, vector))
moments = np.array(moments)
radius, phases = 0.4, np.exp(2j * np.pi * np.arange(32) / 32)
ring = np.array([alpha_xy(A, B, z, radius * p) for p in phases])
contour = np.array([np.mean(ring * phases**(-2 * k)).real / radius**(2 * k)
                    for k in range(4)])
assert np.allclose(moments, contour, rtol=1e-6)
assert np.allclose(moments, [np.sum(f_hf / w_hf**(2 * k + 2))
                             for k in range(4)], rtol=1e-7)
w_test = 0.3
alpha_test = alpha_xy(A, B, z, w_test)
series_test = np.sum(moments * w_test**(2 * np.arange(4)))
tail_bound = moments[3] * w_test**6 * (w_test / first_pole)**2 \
    / (1 - (w_test / first_pole)**2)
assert 0 < alpha_test - series_test < tail_bound

# sum rule: holds for TDHF, fails when B or all coupling is dropped
S0, S0_noB, S0_gap = (4 * z @ K @ z for K in (N, A, gap))
assert abs(S0 - 2) < 0.01
assert abs(S0_noB - 2) > 0.02 and abs(S0_gap - 2) > 0.02

# ---- dynamic response against real-time propagation, in a small basis ------
small = helium((0, 0.2, 3.0, 5), (1, 0.2, 3.0, 3))
packed_s, eri_s = integrals(small)
mf_s = hartree_fock(small, packed_s)
A_s, B_s, _, z_s = response_matrices(small, eri_s, mf_s)
kick = 1e-3
time, dipole = kicked_dipole(small, eri_s, mf_s, kick, 0.02, 1500)
realtime = []
for w in (1.0j, 0.5 + 0.6j):
    from_time = simpson(np.exp(1j * w * time) * dipole, x=time) / kick
    from_formula = alpha_reduced(A_s + B_s, A_s - B_s, z_s, w)
    realtime.append((w, from_time, from_formula))
    assert abs(from_time - from_formula) < 1e-3 * abs(from_formula)

# ---- Casimir-Polder formula ------------------------------------------------
# prefactor: exact zero-point energy of two coupled isotropic oscillators
a_osc, w_osc, R = 1.3, 1.0, 20.0
T = np.diag([1.0, 1.0, -2.0]) / R**3
hessian = w_osc**2 * np.block([[np.eye(3), a_osc * T], [a_osc * T, np.eye(3)]])
shift = 0.5 * np.sum(np.sqrt(np.linalg.eigvalsh(hessian)) - w_osc)
c6_osc_exact = -shift * R**6
c6_osc = casimir_polder(lambda u: a_osc * w_osc**2 / (w_osc**2 + u**2))
assert abs(c6_osc_exact / c6_osc - 1) < 1e-4

c6_hf = c6_matrix(M, N, z)
c6_hf_sum = c6_double_sum(w_hf, f_hf)
assert abs(c6_hf - c6_hf_sum) < 1e-6
c6_noB, c6_gap = c6_matrix(A, A, z), c6_matrix(gap, gap, z)
lower = 0.75 * moments[0]**2 * np.sqrt(moments[0] / moments[1])
upper = 0.75 * moments[0]**1.5 * np.sqrt(S0)
assert lower < c6_hf < upper

# basis error of TDHF: larger set, s and p functions only
large = helium((0, 0.05, 2.2, 14), (1, 0.02, 2.2, 12))
packed_l, eri_l = integrals(large)
mf_l = hartree_fock(large, packed_l)
A_l, B_l, _, z_l = response_matrices(large, eri_l, mf_l)
alpha0_l = alpha_reduced(A_l + B_l, A_l - B_l, z_l, 0.0)
c6_l = c6_matrix(A_l + B_l, A_l - B_l, z_l)
assert abs(c6_l - c6_hf) < 2e-3

# ---- full CI: check of the code, then the comparison -----------------------
e_s, w_s, f_s = full_ci(small, eri_s, 1)
C = mf_s.mo_coeff
h_mo = C.T @ mf_s.get_hcore() @ C
z_mo = C.T @ small.intor("int1e_r")[2] @ C
g_mo = ao2mo.restore(1, ao2mo.kernel(packed_s, C), small.nao)
F = 0.005
e_m, e_0, e_p = (fci.direct_spin1.kernel(h_mo + s * F * z_mo, g_mo,
                                         small.nao, 2)[0] for s in (-1, 0, 1))
assert abs(e_0 - e_s) < 1e-8
assert abs(-(e_p + e_m - 2 * e_0) / F**2 - np.sum(f_s / w_s**2)) < 2e-3

ci = {l: full_ci(mol, eri, l) for l in (1, 2, 3)}
c6_ci = {l: casimir_polder(lambda u, r=r: np.sum(r[2] / (r[1]**2 + u**2)))
         for l, r in ci.items()}
e_ci, w_ci, f_ci = ci[3]
assert abs(c6_ci[3] - c6_double_sum(w_ci, f_ci)) < 1e-6
u_table = np.array([0.0, 0.5, 1.0, 2.0, 4.0])
a_hf = np.array([alpha_reduced(M, N, z, 1j * u).real for u in u_table])
a_ci = np.array([np.sum(f_ci / (w_ci**2 + u**2)) for u in u_table])
shortfall = 1 - a_hf / a_ci
assert shortfall[0] > shortfall[1] > shortfall[2] > shortfall[3]
assert abs(c6_l - 1.38) < 0.006 and abs(c6_ci[3] - 1.46) < 0.01

# ---- printed numbers -------------------------------------------------------
bohr = constants.physical_constants["Bohr radius"][0] * 1e10
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print("Helium, Hartree atomic units unless stated")
print(f"basis functions, main / larger s,p set: {mol.nao} / {large.nao}")
print(f"HF energy, main / larger set: {mf.e_tot:.6f} / {mf_l.e_tot:.6f}")
print(f"1s orbital energy: {mf.mo_energy[0]:.5f}")
print(f"lowest eigenvalue of A+B / A-B: {min_M:.4f} / {min_N:.4f}")
print(f"first dipole pole of TDHF: {first_pole:.4f}")
print(f"static alpha, TDHF / finite field: {alpha0:.5f} / {alpha_ff:.5f}")
print(f"static alpha, TDHF, larger set: {alpha0_l:.5f}")
for k in range(4):
    print(f"S({-2*k-2}), matrix / contour: {moments[k]:.5f} / {contour[k]:.5f}")
print(f"alpha({w_test}), full / four moments: "
      f"{alpha_test:.5f} / {series_test:.5f}")
print(f"S(0), TDHF / B=0 / uncoupled: {S0:.4f} / {S0_noB:.4f} / {S0_gap:.4f}")
for w, a, b in realtime:
    print(f"small basis alpha({w:.1f}), real time / formula: {a:.5f} / {b:.5f}")
print(f"oscillator pair: alpha {a_osc}, frequency {w_osc}, distance {R}")
print(f"oscillator C6, zero-point / integral: "
      f"{c6_osc_exact:.5f} / {c6_osc:.5f}")
print(f"C6 TDHF, integral / double sum: {c6_hf:.5f} / {c6_hf_sum:.5f}")
print(f"C6 TDHF, larger set: {c6_l:.5f}")
print(f"C6 TDHF, larger set, in eV angstrom^6: "
      f"{c6_l * hartree_ev * bohr**6:.4f}")
print(f"C6 moment bracket, lower / upper: {lower:.4f} / {upper:.4f}")
print(f"C6 with B=0 / uncoupled: {c6_noB:.4f} / {c6_gap:.4f}")
for l in (1, 2, 3):
    e, w, f = ci[l]
    print(f"full CI, l<={l}: energy {e:.5f}, static alpha "
          f"{np.sum(f / w**2):.4f}, C6 {c6_ci[l]:.4f}")
print(f"full CI S(0), l<=3: {np.sum(f_ci):.4f}")
print(f"C6 shortfall of TDHF against full CI: "
      f"{100 * (1 - c6_hf / c6_ci[3]):.2f} percent")
for u, a, b, s in zip(u_table, a_hf, a_ci, shortfall):
    print(f"alpha(i{u:.1f}), TDHF / full CI: {a:.5f} / {b:.5f}, "
          f"shortfall {100 * s:.2f} percent")
print("PASS")
```

Output:

```
Helium, Hartree atomic units unless stated
basis functions, main / larger s,p set: 78 / 50
HF energy, main / larger set: -2.861503 / -2.861663
1s orbital energy: -0.91790
lowest eigenvalue of A+B / A-B: 0.8025 / 0.7870
first dipole pole of TDHF: 0.7975
static alpha, TDHF / finite field: 1.32245 / 1.32245
static alpha, TDHF, larger set: 1.32226
S(-2), matrix / contour: 1.32245 / 1.32245
S(-4), matrix / contour: 1.38607 / 1.38607
S(-6), matrix / contour: 1.72824 / 1.72824
S(-8), matrix / contour: 2.34559 / 2.34559
alpha(0.3), full / four moments: 1.46316 / 1.46290
S(0), TDHF / B=0 / uncoupled: 2.0000 / 2.1727 / 2.9082
small basis alpha(0.0+1.0j), real time / formula: 0.69202+0.00000j / 0.69204+0.00000j
small basis alpha(0.5+0.6j), real time / formula: 0.92985+0.47073j / 0.92987+0.47075j
oscillator pair: alpha 1.3, frequency 1.0, distance 20.0
oscillator C6, zero-point / integral: 1.26750 / 1.26750
C6 TDHF, integral / double sum: 1.37612 / 1.37612
C6 TDHF, larger set: 1.37567
C6 TDHF, larger set, in eV angstrom^6: 0.8220
C6 moment bracket, lower / upper: 1.2812 / 1.6130
C6 with B=0 / uncoupled: 1.5513 / 1.1184
full CI, l<=1: energy -2.90033, static alpha 1.3688, C6 1.4374
full CI, l<=2: energy -2.90243, static alpha 1.3837, C6 1.4616
full CI, l<=3: energy -2.90287, static alpha 1.3846, C6 1.4632
full CI S(0), l<=3: 2.0006
C6 shortfall of TDHF against full CI: 5.95 percent
alpha(i0.0), TDHF / full CI: 1.32245 / 1.38462, shortfall 4.49 percent
alpha(i0.5), TDHF / full CI: 1.05685 / 1.09276, shortfall 3.29 percent
alpha(i1.0), TDHF / full CI: 0.68446 / 0.69660, shortfall 1.74 percent
alpha(i2.0), TDHF / full CI: 0.30616 / 0.30752, shortfall 0.44 percent
alpha(i4.0), TDHF / full CI: 0.10233 / 0.10234, shortfall 0.01 percent
PASS
```
